# Screened Madelung Error of the Quasiparticle Gap in a Diamond Cell: a program that tests the result

```python
"""Leading finite-size error of a many-body quasiparticle gap.

Result under test: in a cubic periodic cell of side L the gap
E(N+1)+E(N-1)-2E(N) is shifted by v_M/eps, where
v_M = -alpha_M e^2/(4 pi eps0 L) is the Madelung potential of a unit charge
with its images and neutralizing background, and eps is the static
electronic dielectric constant. Negative shift = gap underestimated.
In a homogeneous host the next order, -4 pi c/L^3 (atomic units), follows from
1/eps(q) = 1/eps + c q^2 + ..., with a further part of c from carrier recoil.
The recoil part is modelled here with a single band of mass 1. In diamond other
bands and exchange enter at the same order and can change even its sign.
In a host of discrete sites the correction also depends on where the carriers sit.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad, quad
from scipy.special import erfc

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10      # eV angstrom
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10      # angstrom
side, eps = 7.13, 5.7


def integer_grid(m):
    axis = np.arange(-m, m + 1)
    return np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1).T


# ---- Madelung constant: Ewald sum against a sum over neutral cubes ----
def ewald_potential(eta, m=6):
    """Potential at a unit charge from images and background, unit cube."""
    vectors = integer_grid(m)
    r = np.linalg.norm(vectors, axis=1)
    r = r[r > 0]
    k = 2 * np.pi * r
    return (np.sum(erfc(eta * r) / r)
            + 4 * np.pi * np.sum(np.exp(-k**2 / (4 * eta**2)) / k**2)
            - 2 * eta / np.sqrt(np.pi) - np.pi / eta**2)


def neutral_cube_potential(m):
    """Direct sum of point charges, each inside its own background cube."""
    r = np.linalg.norm(integer_grid(m), axis=1)
    face = dblquad(lambda y, x: 1 / np.sqrt(x * x + y * y + 0.25),
                   0, 0.5, 0, 0.5, epsabs=1e-12, epsrel=1e-12)[0]
    cube = 1.5 * 4 * face                  # integral of 1/r over unit cube
    mean_potential = np.pi / 6             # from second moment of one cell
    return np.sum(1 / r[r > 0]) - (2 * m + 1)**2 * cube - mean_potential


potential = ewald_potential(2.0)
ewald_change = abs(potential - ewald_potential(2.5))
direct = neutral_cube_potential(40)
direct_change = abs(direct - neutral_cube_potential(20))
assert ewald_change < 1e-10
assert abs(potential - direct) < 5e-4      # slow algebraic cube convergence
alpha_m = -potential

# ---- Microscopic host: polarizable points on a simple cubic lattice ----
# Length unit: site spacing. Energy unit: e^2/(4 pi eps0 spacing).
polarizability = 3 / (4 * np.pi) * (eps - 1) / (eps + 2)
SPLIT = 1.5                                # Ewald splitting parameter
SITES = integer_grid(3).astype(float)
RECIPROCAL = 2 * np.pi * integer_grid(2)


def damped_waves(q):
    """Wavevectors q+K and Gaussian-damped 1/k^2 (zero at k = 0)."""
    k = q[:, None, :] + RECIPROCAL[None]
    k2 = np.sum(k**2, axis=2)
    safe = np.where(k2 > 1e-12, k2, 1)
    return k, np.where(k2 > 1e-12, np.exp(-k2 / (4 * SPLIT**2)) / safe, 0)


def short_range_slope(r):
    """Radial derivative of erfc(SPLIT r)/r."""
    return (-erfc(SPLIT * r) / r**2
            - 2 * SPLIT / np.sqrt(np.pi) * np.exp(-(SPLIT * r)**2) / r)


def dipole_interaction(q):
    """Fourier-transformed field tensor of the infinite dipole lattice."""
    k, weight = damped_waves(q)
    tensor = -4 * np.pi * np.matmul((weight[..., None] * k).transpose(0, 2, 1), k)
    sites = SITES[np.any(SITES != 0, axis=1)]
    r = np.linalg.norm(sites, axis=1)
    first = short_range_slope(r)
    second = (4 * SPLIT**3 / np.sqrt(np.pi) * np.exp(-(SPLIT * r)**2)
              - 2 * first / r)
    unit = sites / r[:, None]
    outer = unit[:, :, None] * unit[:, None, :]
    short = (second[:, None, None] * outer
             + (first / r)[:, None, None] * (np.eye(3) - outer))
    # Inversion symmetry of the lattice leaves only the cosine part.
    tensor = tensor + (np.cos(q @ sites.T) @ short.reshape(-1, 9)).reshape(-1, 3, 3)
    return tensor + 4 * SPLIT**3 / (3 * np.sqrt(np.pi)) * np.eye(3)


def charge_field(q, place):
    """Fourier-transformed field, at the sites, of the periodic charge."""
    k, weight = damped_waves(q)
    wave = weight * np.exp(-1j * (k @ place))
    field = -4j * np.pi * np.sum(wave[..., None] * k, axis=1)
    separation = SITES - place
    r = np.linalg.norm(separation, axis=1)
    short = -(short_range_slope(r) / r)[:, None] * separation
    return field + np.exp(-1j * (q @ SITES.T)) @ short


def host_energies(n, places):
    """Energy of one charge in n^3 polarizable sites, for each place."""
    axis = np.arange(n)
    axis = np.where(axis > n // 2, axis - n, axis)
    all_q = 2 * np.pi / n * np.array(
        np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1).T
    energies = np.full(len(places), potential / (2 * n))
    for start in range(0, len(all_q), 4000):           # limits memory use
        q = all_q[start:start + 4000]
        stiffness = np.eye(3) / polarizability - dipole_interaction(q)
        assert np.linalg.eigvalsh(stiffness).min() > 0  # stable host
        inverse = np.linalg.inv(stiffness)
        for index, place in enumerate(places):
            field = charge_field(q, place)
            dipoles = np.matmul(inverse, field[..., None])[..., 0]
            energies[index] -= 0.5 * np.sum(field.conj() * dipoles).real / n**3
    return energies


uniform = dipole_interaction(np.zeros((1, 3)))[0]
response = np.linalg.inv(np.eye(3) / polarizability - uniform)
eps_host = 1 + 4 * np.pi * response[0, 0]
assert abs(eps_host - eps) < 1e-5

places = [np.array([0.5, 0.5, 0.5]), np.array([0.5, 0.5, 0.0])]


def size_expansion(sizes):
    """Coefficients of 1, 1/n, 1/n^3, 1/n^5 through four cell sizes."""
    energies = np.array([host_energies(n, places) for n in sizes])
    powers = np.array([[1, 1 / n, 1 / n**3, 1 / n**5] for n in sizes])
    return np.linalg.solve(powers, energies)


predicted_slope = potential / (2 * eps_host)
coefficients = size_expansion([16, 20, 24, 28])
slope_ratio = coefficients[1] / predicted_slope
small_ratio = size_expansion([6, 8, 10, 12])[1] / predicted_slope
assert np.all(abs(slope_ratio - 1) < 0.01), (slope_ratio, small_ratio)
spacing = side / 4
host_shift = (np.sum(host_energies(4, places) - coefficients[0])
              * COULOMB / spacing)

# ---- Estimate for the diamond cell ----
bare = alpha_m * COULOMB / side
gap_error = bare / eps
assert 0.9 < gap_error < 1.1
eps_step = 0.1
eps_effect = bare / (eps - eps_step) - gap_error
side_for_tenth = alpha_m * COULOMB / (eps * 0.1)

# ---- Next order: wavevector-dependent screening and carrier recoil ----
atoms, valence = 64, 4
length = side / BOHR
density = atoms * valence / length**3
fermi_k = (3 * np.pi**2 * density)**(1 / 3)
tf_squared = 4 * fermi_k / np.pi
plasma_squared = 4 * np.pi * density
coefficient_a, carrier_mass = 1.5, 1.0
s0 = 1 - 1 / eps
mode_energy = np.sqrt(plasma_squared / s0)


def screening(q2, recoil):
    s = 1 / (1 + 1 / (eps - 1) + coefficient_a * q2 / tf_squared
             + q2**2 / (4 * plasma_squared))
    return s / (1 + q2 / (2 * carrier_mass * mode_energy)) if recoil else s


def summed_gap_shift(cell, recoil, m=60):
    """Explicit sum over the cell's wavevectors minus the bulk integral."""
    g2 = np.sum(integer_grid(m)**2, axis=1)
    g2 = g2[(g2 > 0) & (g2 <= m * m)] * (2 * np.pi / cell)**2
    total = 4 * np.pi / cell**3 * np.sum(screening(g2, recoil) / g2)
    bulk = 2 / np.pi * quad(lambda q: screening(q * q, recoil), 0,
                            2 * np.pi * m / cell, epsabs=1e-11, limit=200)[0]
    return (potential / cell - total + bulk) * HARTREE


c_dispersion = s0**2 * coefficient_a / tf_squared
c_recoil = s0 / (2 * carrier_mass * mode_energy)
for cell in (length, 2 * length):
    for recoil in (False, True):
        c = c_dispersion + (c_recoil if recoil else 0)
        formula = (potential / (eps * cell) - 4 * np.pi * c / cell**3) * HARTREE
        assert abs(summed_gap_shift(cell, recoil) - formula) < 3e-4
static_error = -summed_gap_shift(length, False)
mobile_error = -summed_gap_shift(length, True)
sum_change = abs(mobile_error + summed_gap_shift(length, True, 30))

# ---- Sampling error at zero twist, rough parabolic conduction valley ----
valley, valley_mass = 0.75, 1.5
distance = min(abs(valley - j / 2) for j in range(3))
missing_k = distance * 2 * np.pi / (side / 2)
sampling_rise = (missing_k * BOHR)**2 / (2 * valley_mass) * HARTREE

print(f"Cell side: {side:.2f} angstrom")
print(f"Dielectric constant: {eps:.1f}")
print(f"Atoms / valence electrons in cell: {atoms} / {atoms * valence}")
print(f"e^2/(4 pi eps0): {COULOMB:.4f} eV angstrom")
print(f"Madelung constant, Ewald: {alpha_m:.6f}")
print(f"Madelung constant, neutral cubes: {-direct:.6f}")
print(f"Ewald change with splitting parameter: {ewald_change:.1e}")
print(f"Neutral-cube change, 20 to 40 shells: {direct_change:.1e}")
print(f"Bare Madelung energy |v_M|: {bare:.3f} eV")
print(f"Screened error per carrier: {gap_error / 2:.3f} eV")
print(f"Leading gap underestimate: {gap_error:.3f} eV")
print(f"Leading gap underestimate, side doubled: {gap_error / 2:.3f} eV")
print(f"Side for 0.1 eV leading error: {side_for_tenth:.1f} angstrom")
print(f"Increase if eps is lower by {eps_step:.1f}: {eps_effect:.3f} eV")
print(f"Point-dipole host, eps from response: {eps_host:.4f}")
print("Host 1/L coefficient / prediction (body centre, face centre):")
print(f"  cells of 16-28 sites per side: {slope_ratio[0]:.5f}, {slope_ratio[1]:.5f}")
print(f"  cells of 6-12 sites per side: {small_ratio[0]:.5f}, {small_ratio[1]:.5f}")
print(f"Host site spacing: {spacing:.4f} angstrom")
print(f"Host gap underestimate, 64 sites, one carrier at body centre, one at face centre: {-host_shift:.3f} eV")
print(f"Valence density: {density:.4f} bohr^-3")
print(f"Thomas-Fermi wavevector squared: {tf_squared:.3f} bohr^-2")
print(f"Screening coefficient a (round): {coefficient_a:.1f}")
print(f"Carrier mass (round): {carrier_mass:.1f} electron masses")
print(f"Screening mode energy: {mode_energy * HARTREE:.1f} eV")
print(f"c from screening dispersion: {c_dispersion:.3f} bohr^2")
print(f"c from recoil (single-band model): {c_recoil:.3f} bohr^2")
print(f"Extra underestimate, dispersion: {static_error - gap_error:.3f} eV")
print(f"Extra underestimate, recoil (single-band model; sign in diamond not fixed): {mobile_error - static_error:.3f} eV")
print(f"Model underestimate with both: {mobile_error:.3f} eV")
print(f"Change of model sum, 30 to 60 shells: {sum_change:.1e} eV")
print(f"Valley position (rough): {valley:.2f} of Gamma-X")
print(f"Longitudinal valley mass (rough): {valley_mass:.1f} electron masses")
print(f"Distance to nearest sampled k: {missing_k:.3f} angstrom^-1")
print(f"Gap rise from missing valley at zero twist (rough parabolic estimate): {sampling_rise:.2f} eV")
print("PASS")
```

Output:

```
Cell side: 7.13 angstrom
Dielectric constant: 5.7
Atoms / valence electrons in cell: 64 / 256
e^2/(4 pi eps0): 14.3996 eV angstrom
Madelung constant, Ewald: 2.837297
Madelung constant, neutral cubes: 2.837301
Ewald change with splitting parameter: 0.0e+00
Neutral-cube change, 20 to 40 shells: 1.1e-05
Bare Madelung energy |v_M|: 5.730 eV
Screened error per carrier: 0.503 eV
Leading gap underestimate: 1.005 eV
Leading gap underestimate, side doubled: 0.503 eV
Side for 0.1 eV leading error: 71.7 angstrom
Increase if eps is lower by 0.1: 0.018 eV
Point-dipole host, eps from response: 5.7000
Host 1/L coefficient / prediction (body centre, face centre):
  cells of 16-28 sites per side: 0.99990, 0.99969
  cells of 6-12 sites per side: 1.03187, 1.04663
Host site spacing: 1.7825 angstrom
Host gap underestimate, 64 sites, one carrier at body centre, one at face centre: 0.726 eV
Valence density: 0.1047 bohr^-3
Thomas-Fermi wavevector squared: 1.856 bohr^-2
Screening coefficient a (round): 1.5
Carrier mass (round): 1.0 electron masses
Screening mode energy: 34.4 eV
c from screening dispersion: 0.549 bohr^2
c from recoil (single-band model): 0.326 bohr^2
Extra underestimate, dispersion: 0.077 eV
Extra underestimate, recoil (single-band model; sign in diamond not fixed): 0.046 eV
Model underestimate with both: 1.128 eV
Change of model sum, 30 to 60 shells: 1.8e-08 eV
Valley position (rough): 0.75 of Gamma-X
Longitudinal valley mass (rough): 1.5 electron masses
Distance to nearest sampled k: 0.441 angstrom^-1
Gap rise from missing valley at zero twist (rough parabolic estimate): 0.49 eV
PASS
```
